# Penn's Algorithm and the Bethe Limit of Electron Mean Free Paths: a numerical check

```python
"""
Penn's algorithm: an optical loss function L(w) = Im[-1/eps(0,w)] is extended
to finite wave vector q as a superposition of electron gases (Lindhard/RPA)
with plasma frequencies wp and weights G(wp) = 2 L(wp)/(pi wp).
Result under test: the inelastic mean free path of an electron of energy E is
    lambda -> 2 pi E / (M0 ln(E/E0)),   M0 = integral of L(w) dw,
in hartree atomic units, with M0 purely optical and E0 set by the extension.
K(E,wp) is the logarithmic q-integral of one gas, defined by
    1/lambda = (1/(pi E)) * integral of L(wp) K(E,wp) dwp.
kF: Fermi wave vector of a gas; k = sqrt(2E): electron wave vector.
Internal units: hartree atomic units. Printed units are named in the output.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

HA = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10          # angstrom
TIME = pc["atomic unit of time"][0] * 1e18  # attosecond
PI = np.pi

# ---- model metal: round parameters ----
PEAKS = [(20.0 / HA, 5.0 / HA, 0.9), (60.0 / HA, 20.0 / HA, 0.1)]
W_LOW, W_HIGH = 0.5 / HA, 120.0 / HA
E_FERMI = 10.0 / HA


def optical_loss(w):
    w = np.asarray(w, float)
    total = sum(f * w0**2 * g * w / ((w**2 - w0**2)**2 + (g * w)**2)
                for w0, g, f in PEAKS)
    inside = (w >= W_LOW * (1 - 1e-12)) & (w <= W_HIGH * (1 + 1e-12))
    return np.where(inside, total, 0.0)


def fermi_k(wp):
    return (3 * PI * wp**2 / 4)**(1 / 3)


def plasma_w(kF):
    return np.sqrt(4 * kF**3 / (3 * PI))


def nodes(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


# ---- Lindhard function for frequencies in the upper half plane ----
def lindhard_part(x):
    x = np.asarray(x, complex)
    far = np.abs(x) > 10
    xn = np.where(far, 0.5 + 0.5j, x)
    xf = np.where(far, x, 10.0 + 0j)
    near = (1 - xn**2) * np.log((xn + 1) / (xn - 1)) + 2 * xn
    series = sum(4 / ((2*n + 1) * (2*n + 3)) / xf**(2*n + 1)
                 for n in range(6))
    return np.where(far, series, near)


def eps_gas(q, w, kF):
    z = q / (2 * kF)
    u = (w + 1e-13j) / (q * kF)
    both = lindhard_part(z + u) + lindhard_part(z - u)
    return 1 + both / (8 * PI * kF * z**3)


def pair_moment(q, kF, w_top, power=0):
    """Integral of w**power Im(-1/eps) over the pair continuum below w_top."""
    lo = np.maximum(0.0, q*q/2 - q*kF)
    hi = np.maximum(lo, np.minimum(q*q/2 + q*kF, w_top))
    t, wt = nodes(0, PI, 120)
    w = lo[:, None] + (hi - lo)[:, None] * (1 - np.cos(t)) / 2
    jac = (hi - lo)[:, None] * np.sin(t) / 2 * wt
    loss = (-1 / eps_gas(q[:, None], w, kF)).imag
    return (loss * w**power * jac).sum(axis=1)


def plasmon(q, kF):
    """Frequency and integrated weight of the undamped plasmon line."""
    edge = q*q/2 + q*kF
    lo, hi = edge.copy(), edge + plasma_w(kF)
    for _ in range(55):
        mid = (lo + hi) / 2
        negative = eps_gas(q, mid, kF).real < 0
        lo, hi = np.where(negative, mid, lo), np.where(negative, hi, mid)
    w = (lo + hi) / 2
    h = 1e-3 * (w - edge)
    slope = (eps_gas(q, w + h, kF) - eps_gas(q, w - h, kF)).real / (2*h)
    return w, PI / slope


def critical_q(kF):
    return brentq(lambda q: float(eps_gas(q, q*q/2 + q*kF, kF).real),
                  0.01 * kF, 5 * kF)


def K_lindhard(E, wp):
    k, kF = np.sqrt(2 * E), fermi_k(wp)
    qc = critical_q(kF)
    assert k - kF > 1.1 * qc, "energy too low for this division of q"
    q1 = brentq(lambda q: float(eps_gas(q, k*q - q*q/2, kF).real),
                0.3 * wp / k, qc)
    t, wt = nodes(np.log(q1), np.log(qc), 40)
    total = np.sum(wt * plasmon(np.exp(t), kF)[1])
    cuts = [0.01 * kF, qc, 1.1 * qc, k - kF, k + kF]
    for a, b in zip(cuts[:-1], cuts[1:]):
        t, wt = nodes(np.log(a), np.log(b), 36)
        q = np.exp(t)
        top = np.minimum(k*q - q*q/2, E - E_FERMI)
        total += np.sum(wt * pair_moment(q, kF, top))
    return 2 * total / (PI * wp)


# ---- zeroth moment from the imaginary axis, and the Bethe constant ----
def moment_imag_axis(q, kF):
    scale = np.sqrt(plasma_w(kF)**2 + (kF*q)**2 + q**4 / 4)[:, None]
    phi, wt = nodes(0, PI / 2, 60)
    eps = eps_gas(q[:, None], 1j * scale * np.tan(phi), kF).real
    return ((eps - 1) / eps * scale / np.cos(phi)**2 * wt).sum(axis=1)


def log_Q(wp):
    kF = fermi_k(wp)
    norm = 2 / (PI * wp)
    t, wt = nodes(np.log(0.01 * kF), np.log(kF), 40)
    low = np.sum(wt * (norm * moment_imag_axis(np.exp(t), kF) - 1))
    t, wt = nodes(np.log(kF), np.log(200 * kF), 40)
    high = np.sum(wt * norm * moment_imag_axis(np.exp(t), kF))
    return np.log(kF) + low + high


# ---- single-pole modes in closed form ----
def K_pole(E, wp, max_loss):
    k, beta2 = np.sqrt(2 * E), 0.6 * fermi_k(wp)**2
    roots = np.sort(np.roots([k, -(k*k - beta2), 0.0, wp**2]).real)
    q_min, q_max = roots[1], roots[2]
    q_cap = np.sqrt(2 * (np.sqrt(beta2**2 + max_loss**2 - wp**2) - beta2))
    q_max = min(q_max, q_cap)
    b, c = beta2 / wp**2, 1 / (4 * wp**2)

    def F(y):
        return np.log(2 * np.sqrt(y*y + b*y + c) + 2*y + b)
    return 0.5 * (F(1 / q_min**2) - F(1 / q_max**2))


# ---- extended loss function at one (q, w) ----
def penn_loss(q, w):
    k_edge = abs(w / q - q / 2)
    total = 0.0

    def G(wp):
        return 2 * optical_loss(wp) / (PI * wp)

    def real_eps(kF):
        return float(eps_gas(q, w, kF).real)
    if w > q*q/2 and real_eps(k_edge * (1 - 1e-9)) < 0:
        kF = brentq(real_eps, 1e-3 * k_edge, k_edge * (1 - 1e-9))
        h = 1e-3 * min(kF, k_edge - kF)
        slope_k = (real_eps(kF + h) - real_eps(kF - h)) / (2*h)
        wp = plasma_w(kF)
        total += PI * float(G(wp)) / abs(slope_k / (1.5 * wp / kF))
    k_top = fermi_k(W_HIGH)
    if k_edge < k_top:
        t, wt = nodes(0, PI, 120)
        kF = k_edge + (k_top - k_edge) * (1 - np.cos(t)) / 2
        jac = (k_top - k_edge) * np.sin(t) / 2 * wt
        wp = plasma_w(kF)
        loss = (-1 / eps_gas(q, w, kF)).imag
        total += np.sum(G(wp) * loss * 1.5 * wp / kF * jac)
    return total


# ---- optical moments ----
log_w = np.linspace(np.log(W_LOW), np.log(W_HIGH), 4001)
w_grid = np.exp(log_w)
L_grid = optical_loss(w_grid)
M0 = simpson(L_grid * w_grid, x=log_w)
M1 = simpson(L_grid * w_grid**2, x=log_w)
screening = 2 / PI * simpson(L_grid, x=log_w)
wp_nodes = np.geomspace(W_LOW, W_HIGH, 24)


def optical_integral(values):
    """Integral of L(wp) times a smooth function known at wp_nodes."""
    curve = CubicSpline(np.log(wp_nodes), values)
    return simpson(L_grid * curve(log_w) * w_grid, x=log_w)


print("Peaks (eV), widths (eV), weights:",
      [tuple(round(v, 3) for v in (a*HA, g*HA, f)) for a, g, f in PEAKS])
print(f"Optical range {W_LOW*HA:.1f} to {W_HIGH*HA:.1f} eV; "
      f"Fermi energy {E_FERMI*HA:.1f} eV")
print(f"M0 = {M0*HA:.3f} eV; first moment = {M1*HA**2:.1f} eV^2")
print(f"Effective plasma energy = {np.sqrt(2*M1/PI)*HA:.2f} eV; "
      f"screening sum = {screening:.4f}")

# ---- one gas: sum rules, real axis against imaginary axis ----
wp0 = 20 / HA
kF0 = fermi_k(wp0)
qc0 = critical_q(kF0)
print(f"Gas with plasma energy 20 eV: kF = {kF0:.4f} /bohr, "
      f"critical q = {qc0:.4f} /bohr")
print("q (/bohr), plasmon share of f-sum, f-sum ratio, S0 real, S0 imag (eV)")
for q0 in (0.4, 1.5):
    q = np.array([q0])
    top = np.array([np.inf])
    s0 = pair_moment(q, kF0, top)[0]
    s1 = pair_moment(q, kF0, top, 1)[0]
    share = 0.0
    if q0 < qc0:
        w_pl, weight = plasmon(q, kF0)
        s0 += weight[0]
        s1 += weight[0] * w_pl[0]
        share = weight[0] * w_pl[0] / (PI * wp0**2 / 2)
    s0_imag = moment_imag_axis(q, kF0)[0]
    f_ratio = s1 / (PI * wp0**2 / 2)
    print(f"  {q0:.1f}  {share:.4f}  {f_ratio:.5f}  "
          f"{s0*HA:.4f}  {s0_imag*HA:.4f}")
    assert abs(f_ratio - 1) < 3e-3
    assert abs(s0 / s0_imag - 1) < 3e-3

# ---- extended loss function: optical limit and f-sum ----
print("Loss function: energy (eV), optical, q=0.02/bohr, q=1/bohr")
for w_ev in (10, 20, 40, 60):
    w = w_ev / HA
    exact, small, finite = float(optical_loss(w)), penn_loss(0.02, w), \
        penn_loss(1.0, w)
    print(f"  {w_ev:3d}  {exact:.5f}  {small:.5f}  {finite:.5f}")
    assert abs(small / exact - 1) < 5e-3
w_lin = np.linspace(0.01, 7.01, 351)
M1_q = simpson(w_lin * np.array([penn_loss(1.0, w) for w in w_lin]), x=w_lin)
print(f"First moment at q=1/bohr over optical first moment = {M1_q/M1:.4f}")
assert abs(M1_q / M1 - 1) < 0.02   # finite grid across the plasmon edge

# ---- closed pole integral against a direct masked sum over q ----
E_test = 1000 / HA
k_test = np.sqrt(2 * E_test)
t = np.linspace(np.log(1e-3), np.log(3 * k_test), 400001)
q = np.exp(t)
for wp in (wp0, 60 / HA):
    for limit in (E_test - E_FERMI, E_test / 2):
        wq = np.sqrt(wp**2 + 0.6 * fermi_k(wp)**2 * q**2 + q**4 / 4)
        allowed = (wq <= k_test*q - q*q/2) & (wq <= limit)
        direct = np.sum(allowed * wp / wq) * (t[1] - t[0])
        closed = K_pole(E_test, wp, limit)
        assert abs(direct - closed) < 2e-4
        if wp == wp0 and limit > E_test / 2:
            print(f"Pole K at 1 keV, 20 eV mode: closed {closed:.5f}, "
                  f"direct {direct:.5f}")

# ---- Bethe constants ----
log_E0_pole = optical_integral(
    np.log((wp_nodes + 0.6 * fermi_k(wp_nodes)**2) / 8)) / M0
logQ = np.array([log_Q(wp) for wp in wp_nodes])
log_E0_lind = optical_integral(2 * np.log(wp_nodes) - np.log(2)
                               - 2 * logQ) / M0
print(f"E0: Lindhard modes {np.exp(log_E0_lind)*HA:.3f} eV, "
      f"pole modes {np.exp(log_E0_pole)*HA:.3f} eV")
limit_ratio = 2 * PI * BOHR / (M0 * HA)
print(f"Bethe prefactor 2 pi a0/M0 = {limit_ratio:.5f} angstrom/eV")

# ---- mean free paths ----
print("E (eV); mean free path (angstrom): Lindhard, its Bethe form, "
      "pole, its Bethe form; lambda ln(E/eV)/E (angstrom/eV)")
energies = np.array([500., 1000., 2000., 5000., 10000.]) / HA
I_lind, I_pole, dev_lind, dev_pole = [], [], [], []
for E in energies:
    a = optical_integral([K_lindhard(E, wp) for wp in wp_nodes])
    b = optical_integral([K_pole(E, wp, E - E_FERMI) for wp in wp_nodes])
    a_bethe = M0 / 2 * (np.log(E) - log_E0_lind)
    b_bethe = M0 / 2 * (np.log(E) - log_E0_pole)
    I_lind.append(a)
    I_pole.append(b)
    dev_lind.append(a_bethe / a - 1)
    dev_pole.append(b_bethe - b)
    mfp = [PI * E / v * BOHR for v in (a, a_bethe, b, b_bethe)]
    print(f"  {E*HA:6.0f}  " + "  ".join(f"{v:.3f}" for v in mfp)
          + f"  {mfp[0]*np.log(E*HA)/(E*HA):.5f}")
    if abs(E * HA - 1000) < 1e-6:
        speed = np.sqrt(2 * E)
        lifetime = mfp[0] / BOHR / speed * TIME
        width = speed / (mfp[0] / BOHR) * HA
        print(f"  at 1 keV: lifetime {lifetime:.2f} as, "
              f"width 2|Im Sigma| {width:.3f} eV")

slope_lind = 2 * (I_lind[-1] - I_lind[-2]) / np.log(2)
slope_pole = 2 * (I_pole[-1] - I_pole[-2]) / np.log(2)
print(f"M0 from the slope between 5 and 10 keV: Lindhard "
      f"{slope_lind*HA:.3f} eV, pole {slope_pole*HA:.3f} eV")
print(f"Bethe error in 1/lambda, Lindhard: 500 eV {100*dev_lind[0]:.3f} %, "
      f"10 keV {100*dev_lind[-1]:.3f} %")
order = dev_pole[-2] / dev_pole[-1]
print(f"Pole remainder in E/lambda, 5 keV over 10 keV = {order:.3f}")
assert abs(slope_lind / M0 - 1) < 0.02 and abs(slope_pole / M0 - 1) < 0.02
assert abs(dev_lind[-1]) < 0.005 and abs(dev_lind[-1]) < abs(dev_lind[0])
assert abs(order - 2) < 0.2     # remainder falls as 1/E

# ---- effect of limiting the loss to half the energy ----
change = []
for E in (energies[1], energies[-1]):
    full = optical_integral([K_pole(E, wp, E - E_FERMI) for wp in wp_nodes])
    half = optical_integral([K_pole(E, wp, E / 2) for wp in wp_nodes])
    change.append((full - half) / M0)
    print(f"Loss limited to E/2 at {E*HA:.0f} eV: 1/lambda lower by "
          f"{100*(1 - half/full):.4f} %")
print(f"Ratio of the changes in mean K, 1 keV over 10 keV = "
      f"{change[0]/change[1]:.2f}")
assert 8 < change[0] / change[1] < 12

print("PASS")
```

It prints:

```
Peaks (eV), widths (eV), weights: [(20.0, 5.0, 0.9), (60.0, 20.0, 0.1)]
Optical range 0.5 to 120.0 eV; Fermi energy 10.0 eV
M0 = 34.372 eV; first moment = 1043.8 eV^2
Effective plasma energy = 25.78 eV; screening sum = 0.9948
Gas with plasma energy 20 eV: kF = 1.0837 /bohr, critical q = 0.7546 /bohr
q (/bohr), plasmon share of f-sum, f-sum ratio, S0 real, S0 imag (eV)
  0.4  0.9880  1.00000  28.8568  28.8569
  1.5  0.0000  1.00000  15.2913  15.2910
Loss function: energy (eV), optical, q=0.02/bohr, q=1/bohr
   10  0.20045  0.20016  0.15034
   20  3.61385  3.61351  0.35311
   40  0.11072  0.11069  0.62555
   60  0.31045  0.31044  0.08641
First moment at q=1/bohr over optical first moment = 0.9999
Pole K at 1 keV, 20 eV mode: closed 2.64187, direct 2.64187
E0: Lindhard modes 5.157 eV, pole modes 6.566 eV
Bethe prefactor 2 pi a0/M0 = 0.09673 angstrom/eV
E (eV); mean free path (angstrom): Lindhard, its Bethe form, pole, its Bethe form; lambda ln(E/eV)/E (angstrom/eV)
     500  10.856  10.574  11.477  11.163  0.13493
    1000  18.565  18.365  19.467  19.247  0.12824
  at 1 keV: lifetime 98.99 as, width 2|Im Sigma| 6.650 eV
    2000  32.611  32.458  33.995  33.829  0.12394
    5000  70.447  70.334  73.015  72.894  0.12000
   10000  127.881  127.787  132.097  131.998  0.11778
M0 from the slope between 5 and 10 keV: Lindhard 34.646 eV, pole 34.646 eV
Bethe error in 1/lambda, Lindhard: 500 eV 2.664 %, 10 keV 0.074 %
Pole remainder in E/lambda, 5 keV over 10 keV = 2.008
Loss limited to E/2 at 1000 eV: 1/lambda lower by 0.6614 %
Loss limited to E/2 at 10000 eV: 1/lambda lower by 0.0418 %
Ratio of the changes in mean K, 1 keV over 10 keV = 10.74
PASS
```
